# Multiple steady deposition rates from film transport and site blocking

At 773 K, with the gallium precursor fed at a fixed 0.055 Torr, a simple model of GaN growth has three steady growth rates: 0.385, 0.341 and 0.095 nm/s. Temperature, gas supply and rate constants are the same in all three. What differs is the precursor concentration at the surface, and the middle state turns out to be unstable. The task is to find when such a choice exists, and why it requires the product of adsorption constant and bulk concentration to exceed eight.

The surface reaction comes first. Let a gallium species G and a nitrogen species N compete for equivalent sites, with no interaction between adsorbates. Adsorption and desorption are fast compared with reaction, so each coverage is in equilibrium with the gas beside the surface. If $v$ is the vacant fraction and $C$ the gallium precursor concentration at the surface, then

$$\theta_G=K_GCv,\qquad \theta_N=yv,\qquad v=\frac{1}{1+y+K_GC}.$$

The last relation follows from $\theta_G+\theta_N+v=1$. The number $y$ is the adsorption constant of N times its gas concentration, which is held fixed because ammonia is supplied in excess. An irreversible reaction between randomly mixed neighbours has the rate per area

$$r=k''\theta_G\theta_N=\frac{k''yK_GC}{(1+y+K_GC)^2}.$$

Taking the factor $(1+y)^2$ out of the denominator gives

$$r(C)=\frac{kC}{(1+KC)^2},\qquad K=\frac{K_G}{1+y},\qquad k=\frac{k''yK_G}{(1+y)^2}.$$

The competitor therefore changes the two constants but not the form of the law. The gallium coverage is $\theta=KC/(1+KC)$. At small $C$ more precursor means more reaction. At large $C$ gallium species fill the sites that nitrogen needs, and the rate falls. With $x=KC$ the slope is

$$\frac{dr}{dC}=k\left[\frac{1}{(1+x)^2}-\frac{2x}{(1+x)^3}\right]=\frac{k(1-x)}{(1+x)^3},$$

so the rate peaks at $x=1$, where it equals $k/(4K)$.

The precursor must also cross a gas film. Let it be dilute and the film uniform in temperature, with thickness $\delta$ and diffusivity $D$. The flux to the surface is then $k_m(C_b-C_s)$, with $k_m=D/\delta$, $C_b$ the bulk and $C_s$ the surface concentration. In a steady state supply equals consumption:

$$k_m(C_b-C_s)=\frac{kC_s}{(1+KC_s)^2}.$$

Multiply by $K/k_m$ and define $x=KC_s$, $b=KC_b$ and $\mathrm{Da}=k/k_m$:

$$b-x=\frac{\mathrm{Da}\,x}{(1+x)^2}.$$

All constants are positive, so the right side is positive for $x>0$ and every solution has $0<x<b$. The rate is $k_m(b-x)/K$, so different solutions have different rates. Counting rates is the same as counting values of $x$.

The count is easiest if the equation is solved for the parameter that enters linearly:

$$\mathrm{Da}=g(x),\qquad g(x)=\frac{(b-x)(1+x)^2}{x}.$$

This function falls from infinity at $x\to0$ to zero at $x=b$. It is continuous, so every positive Da has at least one steady state. A second requires $g$ to rise somewhere. Since $g>0$ inside the interval, its logarithmic derivative has the sign of $g'$:

$$\frac{g'}{g}=-\frac{1}{b-x}+\frac{2}{1+x}-\frac1x.$$

Over the common denominator $x(1+x)(b-x)$ the numerator is

$$2x(b-x)-x(1+x)-(1+x)(b-x)=-2x^2+bx-b,$$

because the terms in $x$ alone cancel and the squares add to $-2x^2-x^2+x^2$. Hence

$$\frac{g'}{g}=-\frac{2x^2-bx+b}{x(1+x)(b-x)}.$$

The quadratic has discriminant $b^2-8b=b(b-8)$. For $b<8$ it has no real root and is positive, so $g$ falls throughout. For $b=8$ it is $2(x-2)^2$, which vanishes at one point without changing sign, so $g$ still falls strictly. In both cases there is exactly one steady state, whatever the value of Da.

For $b>8$ the turning points are

$$x_\pm=\frac{b\pm\sqrt{b(b-8)}}{4}.$$

Both lie in the allowed interval and above one. The quadratic equals $2$ at $x=1$ and $b^2+b$ at $x=b$, both positive, while its minimum at $x=b/4$ lies between these points. So $g$ falls to a minimum at $x_-$, rises to a maximum at $x_+$, and falls again. A horizontal line at height Da cuts this curve three times if and only if

$$\mathrm{Da}_-<\mathrm{Da}<\mathrm{Da}_+,\qquad \mathrm{Da}_-=g(x_-),\quad \mathrm{Da}_+=g(x_+).$$

At either edge two solutions merge. The condition $KC_b>8$ is thus necessary but not sufficient, and it concerns the bulk concentration, not the surface one.

The edges have a closed form. At a turning point $2x^2=b(x-1)$, so

$$b=\frac{2x^2}{x-1},\qquad b-x=\frac{x(x+1)}{x-1},\qquad \mathrm{Da}=\frac{(1+x)^3}{x-1}.$$

Set $u_\pm=x_\pm-1$. The quadratic gives $x_++x_-=x_+x_-=b/2$, and therefore $u_+u_-=1$ and $u_++u_-=b/2-2\equiv s$. Expanding the cube,

$$\frac{(u+2)^3}{u}=u^2+6u+12+\frac8u.$$

Now add the two values. The squares give $s^2-2$, and the reciprocals add to $s$ because $u_+u_-=1$:

$$\mathrm{Da}_++\mathrm{Da}_-=s^2+14s+22=\frac{b^2}{4}+5b-2.$$

For the product, $(1+x_+)(1+x_-)=1+b/2+b/2=1+b$, so

$$\mathrm{Da}_+\mathrm{Da}_-=(1+b)^3.$$

The squared difference is the squared sum minus four times the product:

$$\left(\frac{b^2}{4}+5b-2\right)^2-4(1+b)^3=\frac{b^4}{16}-\frac{3b^3}{2}+12b^2-32b=\frac{b(b-8)^3}{16}.$$

Half the sum plus or minus half the difference gives

$$\mathrm{Da}_\pm=\frac{b^2+20b-8\pm\sqrt{b(b-8)^3}}{8}.$$

For $b=9$ the root is 3 and the window runs from 31.25 to 32.00. For $b=12$ it runs from 43.54 to 50.46. Direct root counts on the flux balance test these edges: for $b=9$, 12, 22 and 60, a Da value 0.1% inside either edge gave three states and one 0.1% outside gave one. For $b=0.5$, 2, 5, 7.9 and 8, scans of Da from 0.1 to $10^4$ gave one state each time.

Two limits show what the edges mean. Just above threshold, with $b=8+\epsilon$, the width $\sqrt{b(b-8)^3}/4$ tends to $\epsilon^{3/2}/\sqrt2$, so the window opens slowly. For $b\gg8$ the sum tends to $b^2/4$ and the product to $b^3$, hence

$$\mathrm{Da}_+\simeq\frac{b^2}{4},\qquad \mathrm{Da}_-\simeq4b.$$

The lower edge then reads $k/(4K)\simeq k_mC_b$: the peak surface rate just matches the largest supply the film can give. With a smaller $k$ the surface cannot consume that supply, and only the blocked state remains. The upper edge belongs to the blocked state. For $x\gg1$ the balance becomes $b-x=\mathrm{Da}/x$, or $x^2-bx+\mathrm{Da}=0$, which has real roots only if $\mathrm{Da}\le b^2/4$. With a larger $k$ even a crowded surface consumes precursor fast enough to clear itself.

There is also a lower bound on Da. The logarithmic derivative of $(1+x)^3/(x-1)$ is

$$\frac{3}{1+x}-\frac{1}{x-1}=\frac{2(x-2)}{(1+x)(x-1)},$$

so this function has its minimum, 27, at $x=2$, which is the point $b=8$. Every case with three states thus has $\mathrm{Da}>27$. The same number appears in the slope of the rate law, because

$$\frac{d}{dx}\frac{1-x}{(1+x)^3}=\frac{2(x-2)}{(1+x)^4}$$

places the steepest fall at $x=2$, with $dr/dC=-k/27$. The supply line has slope $-k_m$. If $k_m\ge k/27$, the rate curve nowhere falls faster than the supply line, and the two cross once. Both conditions together still do not suffice: $b=22$ with $\mathrm{Da}=60$ satisfies them but lies below the window, which starts at 83.8.

The number eight belongs to the square in the denominator. If the rate is $kC/(1+KC)^n$ with $n>0$, the 2 in $g'/g$ becomes $n$, and the numerator becomes $-nx^2+(n-1)bx-b$. For $n\le1$ it is negative for all $x>0$, and there is one state. For $n>1$ it changes sign only if $(n-1)^2b^2>4nb$, that is,

$$KC_b>\frac{4n}{(n-1)^2}.$$

This gives 8 for $n=2$ and 3 for $n=3$, where the reacting adsorbate needs two vacant sites. The threshold is a property of the assumed mechanism.

The example uses rough process values for low-temperature GaN growth from trimethylgallium and ammonia near atmospheric pressure, in a gas that is mostly hydrogen: $D=2.5$ cm²/s and $\delta=1$ cm, so $k_m=2.5$ cm/s. This $D$ is on the high side: kinetic theory gives about 1.9 cm²/s in pure hydrogen and about 1.2 cm²/s with 20% ammonia. In a gas that is mostly nitrogen or ammonia, $D$ would be several times smaller. In each case the values of $k$ that give three states shift down in proportion to $k_m$. The kinetic constants are chosen, not measured: $K=400$ per Torr and $k=250$ cm/s. Then

$$b=400\times0.055=22,\qquad \mathrm{Da}=\frac{250}{2.5}=100.$$

The window for $b=22$ is 83.8 to 145.2, so there are three states. At fixed $k_m$ it corresponds to $k$ between about 210 and 363 cm/s.

The bulk concentration is $6.87\times10^{14}$ cm⁻³, and solid GaN holds $4.37\times10^{22}$ gallium atoms per cm³. If the film alone limited growth, the rate would be

$$\frac{2.5\times6.87\times10^{14}}{4.37\times10^{22}}\ \text{cm/s}=0.393\ \text{nm/s}.$$

Each steady rate is this value times $(b-x)/b$. The three solutions are $x=0.458$, 2.885 and 16.66. The first gives $0.393\times21.54/22=0.385$ nm/s, or 1.38 µm/h, which is 98% of the transport limit. Its gallium coverage is 0.31. The last gives $0.393\times5.34/22=0.095$ nm/s, or 0.34 µm/h, at coverage 0.94. There the surface sees 0.042 Torr, most of the feed pressure, and grows slowly because gallium species block the nitrogen sites.

The middle state, at 0.341 nm/s, balances supply and consumption but does not survive a disturbance. With $N_s$ sites per area and a film that adjusts at once, the adsorbed amount obeys

$$N_s\frac{d\theta}{dt}=k_m(C_b-C_s)-r(C_s).$$

Since $d\theta/dC_s=K/(1+x)^2$, a small deviation $c$ of $C_s$ from a steady value changes as

$$\frac{N_sK}{(1+x)^2}\frac{dc}{dt}=-\left(k_m+\frac{dr}{dC}\right)c.$$

It grows when the rate curve falls more steeply than the supply line. To see which state this is, write the dimensionless imbalance as

$$b-x-\frac{\mathrm{Da}\,x}{(1+x)^2}=\frac{x}{(1+x)^2}\left[g(x)-\mathrm{Da}\right].$$

At a steady state the bracket is zero, so the slope of the imbalance is $xg'(x)/(1+x)^2$. It is positive, meaning instability, where $g$ rises, which is at the middle state. The outer two are stable against small disturbances that are uniform across the surface.

For the middle state, $N_s=1.135\times10^{15}$ cm⁻² and $K=22/(6.87\times10^{14})$ cm³ give $N_sK=36.3$ cm. The bracket $k_m+dr/dC$ is $2.5-8.0=-5.5$ cm/s, and the storage factor is $36.3/3.885^2=2.41$ cm, so the growth rate is about 2.3 s⁻¹. But the film's diffusion time $\delta^2/D$ is 0.4 s, comparable to the time found, so storage in the film cannot be ignored. A calculation that includes it gives 2.03 s⁻¹, an e-folding time of 0.49 s. With film storage, the least stable modes of the fast and slow states decay at 2.6 and 3.7 s⁻¹.

Now fix Da and vary the feed slowly. The balance gives $b=x+\mathrm{Da}\,x/(1+x)^2$, and $db/dx=0$ gives

$$(1+x)^3=\mathrm{Da}(x-1).$$

For $\mathrm{Da}>27$ this has two roots, one on each side of $x=2$, by the minimum found above. At $\mathrm{Da}=100$ they are 1.091 and 7.789. The first gives

$$b=1.091+\frac{109.1}{2.091^2}=26.0,$$

or 0.0651 Torr. The second gives $b=17.9$, or 0.0447 Torr. When the feed rises past 0.0651 Torr, the fast state disappears and growth drops to the blocked branch. To recover the fast branch the feed must fall below 0.0447 Torr. Time integration of the coverage equation, with an instantly adjusting film, tested both jumps: 1% before each fold the surface stayed on its branch, and 1% beyond it the surface left. Both pressures assume a surface that is uniform from side to side. If part of it is already in the other state, that part can spread, because precursor also diffuses sideways through the film, and the switch can then come before the fold.

How far would this carry over to a real reactor? The fast growth rate, near 1 µm/h, is of ordinary size for this kind of deposition. The chosen $k$ is 2.6% of the collision velocity (a quarter of the mean molecular speed), 9439 cm/s, so it does not demand more molecules than strike the surface. Whether real GaN surfaces have $K$ near 400 per Torr and follow this rate law is not established here. The numbers show what the model implies and are not a prediction that such reactors have two growth rates.

One idealization is equilibrated adsorption. Let the adsorption rate be the collision flux times a sticking probability and the fraction of surface free of gallium species. With sticking 0.1 the three rates become 0.383, 0.336 and 0.097 nm/s, shifts of at most 2% relative to the equilibrated model. For these parameters equilibrium is therefore a safe assumption for the gallium species if their sticking probability is 0.1 or more; a much smaller one would need its own check. Nitrogen was kept in equilibrium in this estimate. If its exchange with the gas is too slow to replace what the reaction consumes, the blocked surface grows more slowly still, and three states need not exist.

Thermal diffusion matters more. If the substrate is heated but not the gas, a heavy precursor in a light carrier drifts towards the cold side, away from the surface. Let $w$ be the precursor mole fraction, scaled so that it equals $KC$ at the surface temperature $T_s$, and let $z$ run from 0 in the bulk to 1 at the surface. With flux $j$ in units of $k_m/K$ and thermal diffusion factor $\alpha$,

$$j=-\frac{dw}{dz}-\frac{\alpha w}{T}\frac{dT}{dz}\quad\Rightarrow\quad \frac{d}{dz}\left(wT^\alpha\right)=-jT^\alpha.$$

This holds if the product of gas density and diffusivity is uniform. Integrating across the film and dividing by $T_s^\alpha$ leaves the original balance with replaced parameters:

$$b\to b\left(\frac{T_g}{T_s}\right)^\alpha,\qquad \mathrm{Da}\to\mathrm{Da}\int_0^1\left(\frac{T}{T_s}\right)^\alpha dz,$$

where $T_g$ is the bulk gas temperature. For a linear temperature profile and gas preheated to 600 K, three states remain for trial factors $\alpha=0.3$ and 1.0, but the second case is close to the edge: Da is 88.8 and the window ends at 92.3. In real gases the product of density and diffusivity is smaller where the gas is colder, which raises Da. If it varies as $T^{0.75}$, Da becomes 97.0 in that case and only one state remains. For gas at 300 K only the fast state remains for both factors. With $\alpha=0.3$ and uniform properties the margin is small, Da being 89.0 against a window that ends at 87.4, but the correction for the colder gas raises Da and widens the margin. With $\alpha=1.0$ the effective $KC_b$ is 8.54, still above eight, but Da is 69.4 and lies outside the narrow window there. With this feed pressure and this $k$, cold gas thus removes the multiplicity for both trial factors.

Repulsion among gallium species, with nitrogen adsorption unaffected, also acts against the blocked state. In a mean-field description the isotherm becomes $KC=e^{w_r\theta/k_BT}\theta/(1-\theta)$, where $w_r$ is the repulsion energy at full coverage, $k_B$ is Boltzmann's constant and $k$ is held fixed. At $w_r=0.039$ eV, less than the thermal energy of 0.067 eV, the three states reduce to one, the fast one. If gallium species also repel nitrogen, the outcome depends on the nitrogen coverage and on how the repulsion changes the reaction barrier, so this estimate does not settle which states survive. Loss of precursor can also remove the blocked state: at fixed Da and $K$, losing more than 19% of the feed brings $b$ below 17.9. Pyrolysis in the film is a small loss on rough kinetics for simple bond breaking, with a rate times diffusion time of 0.013. Decomposition is faster in hydrogen than this estimate allows, and adduct formation with ammonia is not included, so the real loss could be larger.

Temperature sets a further limit. Take $y\ll1$, so that $K\simeq K_G$. If every collision with a free site sticks and the desorption attempt frequency is $10^{13}$ s⁻¹, the chosen $K$ implies a desorption energy of 1.62 eV. At fixed feed pressure $KC_b$ then falls to eight at 806 K, only 33 K above the example. Beyond that no value of $k$ gives several rates in this model. The main layers of GaN devices are grown hotter still, roughly 1300 K, where this $K$ would be far too small.

Two omissions are minor here. Reaction heat, taken as a rough 3 eV per gallium atom and removed by black-body radiation alone, warms the surface by 0.08 K. The precursor mole fraction is $7\times10^{-5}$, which supports the dilute-film assumption. The numerical output below lists the values used. For a surface suspected of switching between two rates, the model suggests a specific experiment: at fixed temperature and flow, raise and then lower the feed slowly, and see whether the two jumps occur at different pressures. A missing gap would not by itself rule the model out, since a patch of one state can spread and bring the two jumps together.

## Computed results

```
Da windows for three steady states (dimensionless):
 K*C_b = 9: Da from 31.25 to 32.00
 K*C_b = 12: Da from 43.54 to 50.46
 K*C_b = 22: Da from 83.79 to 145.21
Temperature 773 K, total pressure 760 Torr
Precursor feed pressure 0.055 Torr
Adsorption constant K 400 1/Torr
Diffusivity 2.5 cm2/s, film 1.0 cm
k_m 2.50 cm/s, k 250 cm/s
Bulk concentration 6.871e+14 1/cm3
K*C_b 22.00, Da 100.0 (dimensionless)
GaN lattice a 0.319 nm, c 0.519 nm
Ga density 4.373e+22 1/cm3
Site density 1.135e+15 1/cm2
Transport-limited growth 0.3928 nm/s
Peak kinetic growth k/(4K) 0.4464 nm/s
fast: x 0.4578, coverage 0.3140
  surface pressure 0.00114 Torr
  growth 0.3846 nm/s = 1.385 um/h
  largest eigenvalue -2.649 1/s
middle: x 2.8848, coverage 0.7426
  surface pressure 0.00721 Torr
  growth 0.3413 nm/s = 1.229 um/h
  largest eigenvalue 2.033 1/s
slow: x 16.6574, coverage 0.9434
  surface pressure 0.04164 Torr
  growth 0.0954 nm/s = 0.343 um/h
  largest eigenvalue -3.667 1/s
Middle state e-folding time 0.49 s
k window 209.5 to 363.0 cm/s
Fold x at fixed Da: 1.091 and 7.789
Jump to slow, rising feed: 0.06511 Torr
Jump to fast, falling feed: 0.04468 Torr
Collision velocity v/4 9439 cm/s
Sticking 1.0: growth 0.3845, 0.3408, 0.0956 nm/s
Sticking 0.1: growth 0.3832, 0.3361, 0.0972 nm/s
Soret, gas 600 K, factor 0.3: KC 20.39, Da 96.4, states 3
Soret, gas 600 K, factor 1.0: KC 17.08, Da 88.8, states 3
Soret, gas 300 K, factor 0.3: KC 16.56, Da 89.0, states 1
Soret, gas 300 K, factor 1.0: KC 8.54, Da 69.4, states 1
Repulsion that removes multiplicity 0.0388 eV
Tolerable precursor loss 18.8 %
Pyrolysis inputs 2.6 eV, 3e+15 1/s (rough)
Pyrolysis rate x film diffusion time 0.0134
Warming 0.077 K for 3 eV per Ga (rough)
Precursor mole fraction 7.24e-05
Desorption energy 1.624 eV at 1e+13 1/s
K*C_b falls to 8 at 805.8 K
```
